# Steady Interface Energy Release around a Thermally Loaded Through-Silicon Via: a program that tests the result

```python
"""Steady interface energy release rate G of a thermally loaded via.

Result under test: G = C * D * eps**2 for a long interface crack, with
  open crack (eps < 0):            G = D*w_bonded/4
  closed sliding crack (eps > 0):  G = D*(w_bonded - w_sliding)/4
D: via diameter, a = D/2; eps: via mismatch strain relative to the wafer;
w: elastic energy per via length divided by the via cross-section pi*a**2.
Ef, nf: via modulus and Poisson ratio; Em, nm: those of the wafer.
Units inside: micrometre and GPa, so G in GPa*um = 1000 J/m^2.
The checks use energy minimization and an axisymmetric finite-element
model containing a real crack that starts at the free surface.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import minimize
from scipy.sparse import coo_matrix, csr_matrix
from scipy.sparse.linalg import spsolve


def bonded_state(Ef, nf, Em, nm, eps):
    """Contact pressure, axial via stress and w of the bonded slice."""
    compliance = (1 + nf)*(1 - 2*nf)/Ef + (1 + nm)/Em
    pressure = (1 + nf)*eps/compliance
    axial = -Ef*eps - 2*nf*pressure
    w = eps**2*(Ef/2 + (1 + nf)**2/compliance)
    return pressure, axial, w


def sliding_state(Ef, nf, Em, nm, eps):
    """Contact pressure and w of the debonded, closed, frictionless slice."""
    compliance = (1 - nf)/Ef + (1 + nm)/Em
    return eps/compliance, eps**2/compliance


def stiffness(E, nu):
    """Isotropic stiffness for strains (rr, theta-theta, zz, engineering rz)."""
    lam = E*nu/((1 + nu)*(1 - 2*nu))
    mu = E/(2*(1 + nu))
    C = np.zeros((4, 4))
    C[:3, :3] = lam
    C[:3, :3] += 2*mu*np.eye(3)
    C[3, 3] = mu
    return C


def minimum_slice_energy(Ef, nf, Em, nm, sliding):
    """Minimum of integrated strain energy, in units of eps**2*pi*a**2."""
    Cf, Cm = stiffness(Ef, nf), stiffness(Em, nm)

    def wafer_density(r):
        e = np.array([-1/r**2, 1/r**2, 0, 0])
        return 0.5*(e @ Cm @ e)*2*np.pi*r

    wafer = quad(wafer_density, 1, np.inf)[0]/np.pi

    def energy(x):
        axial_strain = x[1] if sliding else 0.0
        e = np.array([x[0] - 1, x[0] - 1, axial_strain - 1, 0])
        return (0.5*(e @ Cf @ e) + wafer*x[0]**2)/Ef

    start = [0.3, 0.3] if sliding else [0.3]
    return minimize(energy, start, method="BFGS").fun*Ef


class CrackModel:
    """Axisymmetric bilinear finite elements; via and wafer meshed apart,
    then tied along the bonded part of the interface."""

    def __init__(self, a, props, height=120.0, outer=150.0, h=1.0):
        Ef, nf, Em, nm = props
        self.a, self.h = a, h
        self.nz = int(round(height/h))
        self.via_cols = 8
        r_via = np.linspace(0, a, self.via_cols + 1)
        r_wafer = np.geomspace(a, outer, 31)
        self.ncol = len(r_via) + len(r_wafer)
        self.ndof = 2*self.ncol*(self.nz + 1)
        rows, cols, vals = [], [], []
        self.unit_load = np.zeros(self.ndof)
        layer = np.arange(self.nz)
        for radii, first, C, strain in (
                (r_via, 0, stiffness(Ef, nf), 1.0),
                (r_wafer, len(r_via), stiffness(Em, nm), 0.0)):
            for i in range(len(radii) - 1):
                ke, fe = self.element(radii[i], radii[i + 1], C, strain)
                left = (first + i)*(self.nz + 1) + layer
                right = left + self.nz + 1
                nodes = np.stack([left, right, right + 1, left + 1], axis=1)
                dofs = np.stack([2*nodes, 2*nodes + 1], axis=2)
                dofs = dofs.reshape(self.nz, 8)
                rows.append(np.repeat(dofs, 8, axis=1).ravel())
                cols.append(np.tile(dofs, (1, 8)).ravel())
                vals.append(np.tile(ke.ravel(), self.nz))
                np.add.at(self.unit_load, dofs, np.tile(fe, (self.nz, 1)))
        self.K = coo_matrix(
            (np.concatenate(vals),
             (np.concatenate(rows), np.concatenate(cols))),
            shape=(self.ndof, self.ndof)).tocsr()
        level = np.arange(self.nz + 1)
        self.via_face = self.via_cols*(self.nz + 1) + level
        self.wafer_face = self.via_face + self.nz + 1

    def element(self, r0, r1, C, strain):
        dr, h = r1 - r0, self.h
        ke, fe = np.zeros((8, 8)), np.zeros(8)
        free_strain = strain*np.array([1, 1, 1, 0])
        points = 0.5 + np.array([-0.5, 0.5])/np.sqrt(3)
        for s in points:
            for t in points:
                r = r0 + s*dr
                N = np.array([(1-s)*(1-t), s*(1-t), s*t, (1-s)*t])
                Nr = np.array([-(1-t), 1-t, t, -t])/dr
                Nz = np.array([-(1-s), -s, s, 1-s])/h
                B = np.zeros((4, 8))
                B[0, 0::2] = Nr
                B[1, 0::2] = N/r
                B[2, 1::2] = Nz
                B[3, 0::2] = Nz
                B[3, 1::2] = Nr
                weight = 2*np.pi*r*dr*h/4
                ke += B.T @ C @ B*weight
                fe += B.T @ C @ free_strain*weight
        return ke, fe

    def solve(self, length, closed, eps):
        """Displacements for a crack of given length from the top surface."""
        tip = self.nz - int(round(length/self.h))
        master = np.arange(self.ndof)
        v, w = self.via_face, self.wafer_face
        master[2*w[:tip + 1]] = 2*v[:tip + 1]
        master[2*w[:tip + 1] + 1] = 2*v[:tip + 1] + 1
        if closed:
            master[2*w[tip + 1:]] = 2*v[tip + 1:]
        fixed = np.zeros(self.ndof, dtype=bool)
        fixed[2*np.arange(self.nz + 1)] = True
        fixed[2*np.arange(self.ncol)*(self.nz + 1) + 1] = True
        active = np.where((master == np.arange(self.ndof)) & ~fixed)[0]
        number = -np.ones(self.ndof, dtype=int)
        number[active] = np.arange(len(active))
        column = number[master]
        used = np.where(column >= 0)[0]
        T = csr_matrix((np.ones(len(used)), (used, column[used])),
                       shape=(self.ndof, len(active)))
        load = eps*self.unit_load
        q = spsolve((T.T @ self.K @ T).tocsc(), T.T @ load)
        return T @ q, load, tip

    def release_rate(self, length, closed, eps):
        """Central difference of elastic energy over the new crack area."""
        released = []
        for step in (-self.h, self.h):
            u, load, _ = self.solve(length + step, closed, eps)
            released.append(0.5*(load @ u))
        area = 2*np.pi*self.a*2*self.h
        return (released[1] - released[0])/area


# Chosen model parameters
Ef, nf, Em, nm = 100.0, 0.35, 150.0, 0.25
props = (Ef, nf, Em, nm)
delta_alpha, temperature_step = 14e-6, 200.0
D, toughness = 10.0, 2.0
eps = delta_alpha*temperature_step

p_cool, axial_cool, w_b = bonded_state(*props, -eps)
p_heat, axial_heat, _ = bonded_state(*props, eps)
p_s, w_s = sliding_state(*props, eps)
G_open = D*w_b/4
G_slide = D*(w_b - w_s)/4

# Slice energies against direct minimization, for two sets of constants
for case in (props, (60.0, 0.2, 200.0, 0.3)):
    ref_b = minimum_slice_energy(*case, sliding=False)
    ref_s = minimum_slice_energy(*case, sliding=True)
    assert abs(bonded_state(*case, 1.0)[2]/ref_b - 1) < 1e-6
    assert abs(sliding_state(*case, 1.0)[1]/ref_s - 1) < 1e-6

# Energy difference against the work of releasing the axial stress
slip_strain = eps + 2*nf*p_s/Ef
release_work = -0.5*axial_heat*slip_strain
assert abs(release_work/(w_b - w_s) - 1) < 1e-10

# Reduction to equal elastic constants
E, nu, e, d = sp.symbols("E nu e d", positive=True)
wb_equal = bonded_state(E, nu, E, nu, e)[2]
ws_equal = sliding_state(E, nu, E, nu, e)[1]
assert sp.simplify(d*wb_equal/4 - E*e**2*d/(4*(1 - nu))) == 0
assert sp.simplify(d*(wb_equal - ws_equal)/4
                   - (1 + nu)*E*e**2*d/(8*(1 - nu))) == 0

# Real crack in a finite block; 2 percent allows for the graded mesh
# and for the finite distances to the surface, base and outer edge.
model = CrackModel(D/2, props)
lengths = [5.0, 10.0, 20.0, 30.0, 60.0]
fe_open = [model.release_rate(x, False, -eps) for x in lengths]
fe_slide = [model.release_rate(x, True, eps) for x in lengths]
assert abs(fe_open[-1]/G_open - 1) < 0.02
assert abs(fe_slide[-1]/G_slide - 1) < 0.02

# Half the diameter at the same physical crack length
small = CrackModel(D/4, props)
ratio_open = fe_open[-1]/small.release_rate(lengths[-1], False, -eps)
ratio_slide = fe_slide[-1]/small.release_rate(lengths[-1], True, eps)
assert abs(ratio_open - 2) < 0.06
assert abs(ratio_slide - 2) < 0.06

# State of the crack faces, far behind the tip and along the whole crack
u, load, tip = model.solve(lengths[-1], False, -eps)
gap = u[2*model.wafer_face] - u[2*model.via_face]
middle = (tip + model.nz)//2
gap_middle = gap[middle]
gap_min = gap[tip + 1:].min()
assert abs(gap_middle/(eps*D/2) - 1) < 0.03

u, load, tip = model.solve(lengths[-1], True, eps)
# Unassembled stiffness: residual on the via side is the wafer's force on it
force = (model.K @ u - load)[2*model.via_face]
contact_middle = -force[middle]/(np.pi*D*model.h)
compressed = np.mean(force[tip + 1:] < 0)
assert abs(contact_middle/p_s - 1) < 0.03

print(f"Via modulus: {Ef:.0f} GPa; Poisson ratio: {nf:.2f}")
print(f"Wafer modulus: {Em:.0f} GPa; Poisson ratio: {nm:.2f}")
print(f"Expansion mismatch: {delta_alpha*1e6:.1f} 1e-6/K")
print(f"Temperature step (cooling or heating): {temperature_step:.0f} K")
print(f"Mismatch strain magnitude: {eps:.5f}")
print(f"Via diameter: {D:.1f} um")
print(f"Bonded, cooling: interface radial stress {-p_cool*1e3:.1f} MPa")
print(f"Bonded, cooling: axial via stress {axial_cool*1e3:.1f} MPa")
print(f"Bonded, heating: interface radial stress {-p_heat*1e3:.1f} MPa")
print(f"Bonded, heating: axial via stress {axial_heat*1e3:.1f} MPa")
print(f"Sliding, heating: contact pressure {p_s*1e3:.1f} MPa")
print(f"Sliding, heating: axial via strain {slip_strain:.6f}")
print(f"w bonded: {w_b*1e3:.4f} MJ/m^3")
print(f"w sliding: {w_s*1e3:.4f} MJ/m^3")
print(f"Prefactor C, open crack: {G_open/(D*eps**2):.3f} GPa")
print(f"Prefactor C, sliding crack: {G_slide/(D*eps**2):.3f} GPa")
print(f"Steady G, open crack (cooling): {G_open*1e3:.4f} J/m^2")
print(f"Steady G, sliding crack (heating): {G_slide*1e3:.4f} J/m^2")
print(f"Ratio open/sliding: {G_open/G_slide:.4f}")
print(f"Chosen toughness: {toughness:.1f} J/m^2")
print(f"Threshold diameter, cooling: {D*toughness/(G_open*1e3):.3f} um")
print(f"Threshold diameter, heating: {D*toughness/(G_slide*1e3):.3f} um")
print("Finite elements: G divided by steady formula")
for x, go, gs in zip(lengths, fe_open, fe_slide):
    print(f"  l/D = {x/D:.1f}: open {go/G_open:.4f}, "
          f"sliding {gs/G_slide:.4f}")
print(f"G ratio for doubled D, open: {ratio_open:.4f}")
print(f"G ratio for doubled D, sliding: {ratio_slide:.4f}")
print(f"Open crack, gap at mid-length: {gap_middle*1e3:.3f} nm")
print(f"Free-shrinkage gap eps*D/2: {eps*D/2*1e3:.3f} nm")
print(f"Open crack, smallest nodal gap: {gap_min*1e3:.3f} nm")
print(f"Sliding crack, FE mid-length pressure: {contact_middle*1e3:.1f} MPa")
print(f"Sliding crack, share of nodes in compression: {compressed:.3f}")
print("tests ok")
```

It prints:

```
Via modulus: 100 GPa; Poisson ratio: 0.35
Wafer modulus: 150 GPa; Poisson ratio: 0.25
Expansion mismatch: 14.0 1e-6/K
Temperature step (cooling or heating): 200 K
Mismatch strain magnitude: 0.00280
Via diameter: 10.0 um
Bonded, cooling: interface radial stress 305.2 MPa
Bonded, cooling: axial via stress 493.7 MPa
Bonded, heating: interface radial stress -305.2 MPa
Bonded, heating: axial via stress -493.7 MPa
Sliding, heating: contact pressure 188.8 MPa
Sliding, heating: axial via strain 0.004121
w bonded: 1.5458 MJ/m^3
w sliding: 0.5285 MJ/m^3
Prefactor C, open crack: 49.293 GPa
Prefactor C, sliding crack: 32.439 GPa
Steady G, open crack (cooling): 3.8646 J/m^2
Steady G, sliding crack (heating): 2.5433 J/m^2
Ratio open/sliding: 1.5196
Chosen toughness: 2.0 J/m^2
Threshold diameter, cooling: 5.175 um
Threshold diameter, heating: 7.864 um
Finite elements: G divided by steady formula
  l/D = 0.5: open 0.8153, sliding 0.8445
  l/D = 1.0: open 0.9458, sliding 0.9470
  l/D = 2.0: open 0.9868, sliding 0.9838
  l/D = 3.0: open 0.9950, sliding 0.9926
  l/D = 6.0: open 1.0001, sliding 0.9982
G ratio for doubled D, open: 1.9963
G ratio for doubled D, sliding: 1.9937
Open crack, gap at mid-length: 13.859 nm
Free-shrinkage gap eps*D/2: 14.000 nm
Open crack, smallest nodal gap: 8.192 nm
Sliding crack, FE mid-length pressure: 187.4 MPa
Sliding crack, share of nodes in compression: 1.000
tests ok
```
